# Exposure dose, secondary-electron blur and counting noise: a numerical check

```python
# Result under test: for independent electron cascades in a resist, dose changes
# neither the blur kernel nor the normalized contrast of the mean event image;
# relative counting noise falls as dose**(-1/2).
# Symbols: blur_length = sqrt(diffusion constant / capture rate), kernel
# exp(-|x|/blur_length)/(2 blur_length); an "event" is an electron-driven
# activation attempt, counted even if its acid generator is already used.
# Lengths in nm, doses in mJ/cm2, energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# Round model parameters, rough regime of a chemically amplified EUV resist
wavelength = 13.5
pitch = 32.0
optical_contrast = 0.8
blur_length = 2.0
thickness = 30.0
absorption = 0.005            # per nm
generator_density = 0.25      # acid generators per nm3
strip_width = 4.0
strip_length = 20.0
doses = (10.0, 20.0, 40.0)
nominal_dose = 20.0
event_numbers = np.array([1, 2, 3, 4, 5])
event_probs = np.array([0.1, 0.2, 0.4, 0.2, 0.1])

q = 2 * np.pi / pitch
photon_joule = sc.h * sc.c / (wavelength * 1e-9)
photon_ev = photon_joule / sc.e
photons_per_dose = 1e-3 / photon_joule / 1e14    # photons/nm2 per mJ/cm2
mean_events = float(event_numbers @ event_probs)
mean_square_events = float(event_numbers**2 @ event_probs)
pair_events = mean_square_events - mean_events


def absorbed_density(dose):
    return absorption * photons_per_dose * dose


# Kernel from time stepping; length unit blur_length, time unit 1/capture rate
step = 0.1
grid = np.arange(-150, 151) * step


def evolve(mutual_loss):
    """Electrons captured and lost after release together in one plane.

    The n*n loss is a toy term: electrons do not annihilate in pairs, and
    recombination with fixed cations in the source plane would leave the
    rms width unchanged.
    """
    dt = 0.002
    n = np.zeros_like(grid)
    n[150] = 1 / step
    captured = np.zeros_like(grid)
    lost = np.zeros_like(grid)
    for _ in range(8000):
        loss_rate = mutual_loss * n * n
        curvature = np.zeros_like(n)
        curvature[1:-1] = (n[2:] - 2 * n[1:-1] + n[:-2]) / step**2
        captured += dt * n
        lost += dt * loss_rate
        n = n + dt * (curvature - n - loss_rate)
    return captured, lost


def rms_width(profile):
    return np.sqrt((grid**2 @ profile) / profile.sum())


kernel, _ = evolve(0.0)
assert np.max(np.abs(kernel - np.exp(-np.abs(grid)) / 2)) < 2e-3
assert abs(rms_width(kernel) - np.sqrt(2)) < 1e-3
loss_strengths = (0.4, 4.0)
loss_widths = []
for strength in loss_strengths:
    captured, lost = evolve(strength)
    predicted = 2 - (grid**2 @ lost) / captured.sum()
    assert abs(rms_width(captured)**2 - predicted) < 1e-3
    loss_widths.append(rms_width(captured) * blur_length)
blur_rms = np.sqrt(2) * blur_length
assert loss_widths[1] < loss_widths[0] < blur_rms
assert loss_widths[1] < 0.98 * blur_rms

# Mean image: numerical convolution against the transfer factor
transfer = 1 / (1 + (q * blur_length)**2)
contrast = optical_contrast * transfer


def convolved_image(x):
    source = 1 + optical_contrast * np.cos(q * (x - grid * blur_length))
    return step * (kernel @ source)


top, bottom = convolved_image(0.0), convolved_image(pitch / 2)
assert abs((top - bottom) / (top + bottom) - contrast) < 1e-3


def printed_width(dose):
    return pitch / np.pi * np.arccos((nominal_dose / dose - 1) / contrast)


for dose in (18.0, 20.0, 22.0):
    edge = brentq(lambda x: dose * convolved_image(x) - nominal_dose,
                  0, pitch / 2)
    assert abs(2 * edge - printed_width(dose)) < 0.02

# Counting statistics in a strip centred a quarter pitch from the image peak
s = strip_width / blur_length
pair_length = blur_length / 2 * (2 * s - 3 + (3 + s) * np.exp(-s))
fano = 1 + pair_events / mean_events * pair_length / strip_width
fano_together = mean_square_events / mean_events


def mean_count(dose):
    return (absorbed_density(dose) * mean_events
            * strip_width * strip_length * thickness)


def diffusive_jumps(size):
    waiting = rng.exponential(size=size)
    return blur_length * np.sqrt(2 * waiting) * rng.normal(size=size)


def simulate(dose, together=False, batches=12, batch=100):
    """Strip counts, image contrast and blur from simulated exposures."""
    peak_number = (absorbed_density(dose) * (1 + optical_contrast)
                   * pitch * strip_length * thickness)
    counts, cosine_sum, square_sum, total = [], 0.0, 0.0, 0
    for _ in range(batches):
        tries = rng.poisson(peak_number * batch)
        x = pitch * rng.random(tries)
        keep = (rng.random(tries) * (1 + optical_contrast)
                < 1 + optical_contrast * np.cos(q * x))
        x = x[keep]
        exposure = rng.integers(0, batch, x.size)
        number = rng.choice(event_numbers, size=x.size, p=event_probs)
        parent = np.repeat(np.arange(x.size), number)
        if together:
            jump = diffusive_jumps(x.size)[parent]
        else:
            jump = diffusive_jumps(parent.size)
        landing = (x[parent] + jump) % pitch
        inside = np.abs(landing - pitch / 4) < strip_width / 2
        counts.append(np.bincount(exposure[parent[inside]], minlength=batch))
        cosine_sum += np.cos(q * landing).sum()
        square_sum += (jump**2).sum()
        total += jump.size
    counts = np.concatenate(counts)
    return (counts.mean(), counts.var(ddof=1), 2 * cosine_sum / total,
            np.sqrt(square_sum / total))


# Tolerances are about four standard errors or more for 1200 exposures
simulated = {}
for dose in doses:
    mean, variance, sim_contrast, sim_blur = simulate(dose)
    assert abs(mean / mean_count(dose) - 1) < 0.012
    assert abs(variance / (fano * mean_count(dose)) - 1) < 0.17
    assert abs(sim_contrast - contrast) < 0.008
    assert abs(sim_blur / blur_rms - 1) < 0.005
    simulated[dose] = (np.sqrt(variance) / mean, sim_contrast, sim_blur)
mean, variance, _, _ = simulate(nominal_dose, together=True)
assert abs(variance / (fano_together * mean_count(nominal_dose)) - 1) < 0.17
sim_fano_together = variance / mean


# Depletion of acid generators
def hits_per_generator(dose):
    return absorbed_density(dose) * mean_events / generator_density


def acid_contrast(dose):
    hits = hits_per_generator(dose)
    high = 1 - np.exp(-hits * (1 + contrast))
    low = 1 - np.exp(-hits * (1 - contrast))
    return (high - low) / (high + low)


sites = 200000
hits = hits_per_generator(nominal_dose)
struck = np.unique(rng.integers(0, sites, round(hits * sites))).size / sites
assert abs(struck - (1 - np.exp(-hits))) < 0.005
small_hits = hits_per_generator(0.5)
first_order = contrast * (1 - small_hits * (1 - contrast**2) / 2)
assert abs(acid_contrast(0.5) - first_order) < 1e-3
five_percent_dose = brentq(lambda d: acid_contrast(d) / contrast - 0.95,
                           0.1, 20)


# Share of events displaced out of a layer of given length
def crossing_share(length):
    return blur_length / length * (1 - np.exp(-length / blur_length))


for length in (strip_length, thickness):
    end = length * rng.random(400000) + diffusive_jumps(400000)
    outside = np.mean((end < 0) | (end > length))
    assert abs(outside - crossing_share(length)) < 0.003

# Other neglected effects at the image peak of the highest dose, rough inputs
pulses, pulse_ns, cascade_ps = 200, 50.0, 1.0
heat_capacity = 1.5           # J/(cm3 K)
emission_yield = 0.02         # electrons leaving the film per incident photon
permittivity = 3.0
bake_diffusion = 5.0          # rms acid displacement along x, nm
peak_dose = max(doses) * (1 + optical_contrast)
sphere = 4 * np.pi / 3 * (np.sqrt(6) * blur_length)**3
overlap = (absorbed_density(peak_dose) / pulses * sphere
           * cascade_ps * 1e-3 / pulse_ns)
pulse_heating = peak_dose * 1e-3 * absorption * 1e7 / pulses / heat_capacity
sheet_charge = emission_yield * photons_per_dose * peak_dose * sc.e * 1e18
field_total = sheet_charge / (permittivity * sc.epsilon_0) / 1e8   # MV/cm
field_pulse = field_total / pulses
field_energy = field_pulse * 1e8 * blur_length * 1e-9              # eV
bake_factor = np.exp(-(q * bake_diffusion)**2 / 2)
sampled = np.mean(np.cos(q * bake_diffusion * rng.normal(size=400000)))
assert abs(sampled - bake_factor) < 0.004
depth_drop = 1 - np.exp(-absorption * thickness)
assert overlap < 1e-3

print(f"wavelength {wavelength} nm, photon energy {photon_ev:.2f} eV")
print(f"pitch {pitch} nm, film thickness {thickness} nm")
print(f"optical contrast {optical_contrast}, absorption {absorption} /nm")
print(f"acid generator density {generator_density} /nm3")
print(f"strip width {strip_width} nm, strip length {strip_length} nm")
print("events per photon:", event_numbers.tolist())
print("their probabilities:", event_probs.tolist())
print(f"mean M {mean_events:.2f}, mean M^2 {mean_square_events:.2f}, "
      f"mean M(M-1) {pair_events:.2f}")
print(f"photons per nm2 per mJ/cm2: {photons_per_dose:.4f}")
print(f"blur length {blur_length} nm")
print(f"kernel rms {blur_rms:.3f} nm = {10 * blur_rms:.2f} angstrom")
print(f"kernel full width at half maximum "
      f"{2 * np.log(2) * blur_length:.3f} nm")
print(f"kernel rms by time stepping {rms_width(kernel)*blur_length:.3f} nm")
print(f"q {q:.5f} /nm, transfer factor {transfer:.4f}")
print(f"mean event-image contrast {contrast:.4f}")
print(f"pair length J {pair_length:.4f} nm")
print(f"variance/mean, independent displacements {fano:.3f}")
print(f"variance/mean, events together {fano_together:.3f}, "
      f"simulated {sim_fano_together:.3f}")
for dose in doses:
    noise, sim_contrast, sim_blur = simulated[dose]
    print(f"DOSE {dose:.0f} mJ/cm2: absorbed {absorbed_density(dose):.4f} /nm3")
    print(f"  mean count {mean_count(dose):.1f}, relative noise "
          f"{100*np.sqrt(fano/mean_count(dose)):.2f} %")
    print(f"  simulated: noise {100*noise:.2f} %, contrast "
          f"{sim_contrast:.4f}, blur rms {sim_blur:.3f} nm")
    print(f"  hits per generator {hits_per_generator(dose):.3f}, "
          f"acid contrast {acid_contrast(dose):.3f}")
for dose in (18.0, 20.0, 22.0):
    print(f"printed width at {dose:.0f} mJ/cm2: {printed_width(dose):.2f} nm")
print(f"acid contrast 5 % low at {five_percent_dose:.2f} mJ/cm2")
for strength, width in zip(loss_strengths, loss_widths):
    print(f"toy mutual loss strength {strength} (no unit): rms {width:.3f} nm")
print(f"share ending past strip ends {100*crossing_share(strip_length):.1f} %")
print(f"share ending past film faces {100*crossing_share(thickness):.1f} %")
print(f"intensity drop through film {100*depth_drop:.1f} %")
print(f"bake diffusion rms {bake_diffusion} nm: "
      f"contrast factor {bake_factor:.3f}")
print(f"rough inputs: {pulses} pulses of {pulse_ns} ns, "
      f"cascade {cascade_ps} ps")
print(f"rough inputs: heat capacity {heat_capacity} J/(cm3 K), "
      f"permittivity {permittivity}")
print(f"rough input: emitted electrons per photon {emission_yield}")
print(f"peak local dose for the estimates {peak_dose:.0f} mJ/cm2")
print(f"other cascades alive in the blur sphere {overlap:.1e}")
print(f"heating per pulse, no heat flow {pulse_heating:.1f} K")
print(f"charging field per pulse {field_pulse:.3f} MV/cm")
print(f"energy from that field over blur length {field_energy:.3f} eV")
print(f"pulse fields summed, unreachable in a film {field_total:.1f} MV/cm")
print("done: every assertion held")
```

Running it gives:

```
wavelength 13.5 nm, photon energy 91.84 eV
pitch 32.0 nm, film thickness 30.0 nm
optical contrast 0.8, absorption 0.005 /nm
acid generator density 0.25 /nm3
strip width 4.0 nm, strip length 20.0 nm
events per photon: [1, 2, 3, 4, 5]
their probabilities: [0.1, 0.2, 0.4, 0.2, 0.1]
mean M 3.00, mean M^2 10.20, mean M(M-1) 7.20
photons per nm2 per mJ/cm2: 0.6796
blur length 2.0 nm
kernel rms 2.828 nm = 28.28 angstrom
kernel full width at half maximum 2.773 nm
kernel rms by time stepping 2.828 nm
q 0.19635 /nm, transfer factor 0.8664
mean event-image contrast 0.6931
pair length J 1.6767 nm
variance/mean, independent displacements 2.006
variance/mean, events together 3.400, simulated 3.419
DOSE 10 mJ/cm2: absorbed 0.0340 /nm3
  mean count 244.7, relative noise 9.05 %
  simulated: noise 9.33 %, contrast 0.6941, blur rms 2.832 nm
  hits per generator 0.408, acid contrast 0.618
DOSE 20 mJ/cm2: absorbed 0.0680 /nm3
  mean count 489.3, relative noise 6.40 %
  simulated: noise 6.42 %, contrast 0.6901, blur rms 2.827 nm
  hits per generator 0.816, acid contrast 0.543
DOSE 40 mJ/cm2: absorbed 0.1359 /nm3
  mean count 978.6, relative noise 4.53 %
  simulated: noise 4.58 %, contrast 0.6937, blur rms 2.830 nm
  hits per generator 1.631, acid contrast 0.408
printed width at 18 mJ/cm2: 14.36 nm
printed width at 20 mJ/cm2: 16.00 nm
printed width at 22 mJ/cm2: 17.34 nm
acid contrast 5 % low at 4.67 mJ/cm2
toy mutual loss strength 0.4 (no unit): rms 2.812 nm
toy mutual loss strength 4.0 (no unit): rms 2.728 nm
share ending past strip ends 10.0 %
share ending past film faces 6.7 %
intensity drop through film 13.9 %
bake diffusion rms 5.0 nm: contrast factor 0.618
rough inputs: 200 pulses of 50.0 ns, cascade 1.0 ps
rough inputs: heat capacity 1.5 J/(cm3 K), permittivity 3.0
rough input: emitted electrons per photon 0.02
peak local dose for the estimates 72 mJ/cm2
other cascades alive in the blur sphere 1.2e-05
heating per pulse, no heat flow 12.0 K
charging field per pulse 0.295 MV/cm
energy from that field over blur length 0.059 eV
pulse fields summed, unreachable in a film 59.0 MV/cm
done: every assertion held
```
